**Does a lower pressure mean a smaller leak through a thin seal gap?**

**Question**

Water vapour at 300 K leaks through a flat seal gap 50 µm high. The gap is so long and wide that I treat it as an infinite plane channel. The local pressure p lies between 10 and 1000 Pa, and I hold the pressure gradient fixed. I then make one of these changes:

(a) halve the pressure;
(b) halve the gap height;
(c) heat the gas and the walls at the same pressure;
(d) halve the gap height and double the pressure.

In which direction does the mass flow go each time, and by how much?

**Answer**

Change (a) can go either way: starting from 20 Pa the flow rises, starting from 1000 Pa it falls. The cause is a minimum in the reduced flow, the Knudsen minimum. Changes (b) and (c) lower the flow at all four starting pressures tabulated below, but by factors that depend on the side of the minimum. Change (d) divides the flow by 4 at every pressure.

**1. The quantity to watch**

Let h be the gap height, η the viscosity, m the molecular mass and v₀ = √(2kT/m). Define

d = hp/(ηv₀),
mass flow per unit width = G(d) · h² |dp/dx| / v₀.

Small d means few collisions between molecules, large d means many. The premises are an isothermal ideal gas, a response linear in the pressure gradient, walls that re-emit molecules diffusely, and the BGK collision model with collision rate p/η.

Measure the height y in units of h, from 0 to 1, and the molecular velocity in units of v₀. Call its component across the gap c and its component along the flow c_x. Write the velocity distribution as the local Maxwellian times

1 + 2c_x κ ψ(y, c), with κ = h|dp/dx|/(2p).

The linearised BGK equation becomes

c ∂ψ/∂y + dψ = du + 1, u = ⟨ψ⟩,

where ⟨F⟩ = π^(−1/2) ∫ F e^(−c²) dc over all c. Molecules leaving a wall have ψ = 0. The mean gas velocity is v₀κu and the density is 2p/v₀², so the definition of G gives

G = ∫₀¹ u dy.

**2. Why G has a minimum**

Put w = 1 + du. Integrating along the molecular paths gives

w(y) = 1 + (d/√π) ∫₀¹ K(d|y − s|) w(s) ds,
K(x) = ∫₀^∞ e^(−c² − x/c) dc/c.

Write this as w = 1 + Aw. The kernel of A is positive. Its integral over s is less than (2/√π) ∫₀^∞ K(x) dx = 1. The series w = 1 + A1 + A²1 + … therefore converges, w ≥ 1, ψ ≥ 0, and G is a continuous function of d for d > 0.

*Few collisions.* Split the integral for K at a speed b with x ≪ b ≪ 1. The lower part tends to ln(b/x) − γ and the upper part to −ln b − γ/2, where γ is Euler's constant. Hence K(x) = ln(1/x) − 3γ/2 plus terms that vanish with x. The average of ln(1/|y − s|) over the unit square is 3/2, so the first term of the series gives

G = [ln(1/d) + (3/2)(1 − γ)]/√π + terms that vanish as d → 0.

The later terms of the series contribute at most of order d ln²(1/d), which also vanishes. G therefore grows without bound as d → 0. The molecules responsible are those that fly nearly parallel to the walls: they gain momentum along long free paths, and collisions cut these paths short.

*Many collisions.* Multiply the BGK equation by 1, c and c² in turn and average over c. With the symmetry about mid-gap, the first two averages give

⟨cψ⟩ = y − 1/2,
⟨c²ψ⟩ = W₂ + (d/2) y(1 − y).

Here W₂ is the value of ⟨c²ψ⟩ at a wall. Let W₃ be the value of ⟨c³ψ⟩ at the wall y = 1. Integrating the third average across the gap then yields

G = d/6 − 1/d + 2W₂ + 4W₃/d.

Both wall terms are non-negative, because ψ ≥ 0 and the molecules that contribute at y = 1 have c > 0. So G ≥ d/6 − 1/d, and G grows without bound at large d too. In that limit each wall layer becomes the Kramers half-space problem, whose wall moments are finite constants. Hence G tends to d/6 + constant.

A continuous function that grows without bound at both ends of its range has a minimum in between. This proves that G has a minimum at a finite, non-zero d.

**3. Predictions before any detailed calculation**

Each change is sized so that its effect on d is simple.

(a) Halving p halves d and leaves h and v₀ alone, so the flow follows G. In the limit of few collisions G rises by ln 2/√π = 0.391. In the limit of many collisions it falls by d/12. The sign of the response reverses between the two limits.

(b) Halving h also halves d, and the factor h² supplies a further 1/4. The flow should fall by less than a factor of 4 far on the low-pressure side, where G rises. Far on the high-pressure side it should fall by more than 4, with a factor of 8 as the limit for large d.

(c) Assume that the viscosity is proportional to T in this model. Then ηv₀ grows as T^(3/2), and heating by the factor 2^(2/3), from 300 K to 476 K, halves d. The prefactor 1/v₀ falls by the factor 2^(−1/3). Far on the high-pressure side both effects lower the flow. Far on the low-pressure side they oppose each other. As d → 0, the fixed gain ln 2/√π becomes a vanishing fraction of the growing G, so the prefactor wins and the flow falls.

(d) The product hp is unchanged, so d and G are unchanged. The factor h² alone acts, and the flow falls to 1/4.

**4. A way to calculate G**

Let ⟨f, g⟩ now denote the integral of fg over y from 0 to 1, and put B = 1 − A. B is symmetric and positive, and Bw = 1. The Cauchy–Schwarz inequality gives, for any trial function f,

∫₀¹ w dy ≥ (∫₀¹ f dy)² / ⟨f, Bf⟩.

Take f = α + βy(1 − y) and choose α and β to make the right side largest. With f₀ = 1, f₁ = y(1 − y) and Mᵢⱼ = ⟨fᵢ, Bfⱼ⟩, the resulting lower bound on G is

G₂ = (1/d) · [ (M₁₁ − M₀₁/3 + M₀₀/36) / (M₀₀M₁₁ − M₀₁²) − 1 ].

The matrix elements are

M₀₀ = 1 − A₀₀, M₀₁ = 1/6 − A₀₁, M₁₁ = 1/30 − A₁₁,
Aᵢⱼ = (d/√π) ∫₀^∞ (e^(−c²)/c) Jᵢⱼ dc.

Here Jᵢⱼ is the double integral of fᵢ(y) fⱼ(s) e^(−d|y−s|/c) over the unit square. With r = c/d and E = e^(−1/r) it evaluates to

J₀₀ = 2r − 2r²(1 − E),
J₀₁ = r/3 − 2r³ + 4r⁴ − E(2r³ + 4r⁴),
J₁₁ = r/15 − 2r³/3 + 2r⁴ − 8r⁶ + E(2r⁴ + 8r⁵ + 8r⁶).

For large d, G₂ tends to d/6 + 1/√π + √π/4. It thus has the same leading growth as G.

**5. The numbers**

The molecular mass is 18.015 amu. The viscosity at 300 K is an assumed 10⁻⁵ Pa s. This gives v₀ = 526 m/s. All flows below are calculated with G₂, so they are results of this model gas and this two-term estimate.

The last three columns give the new flow divided by the old one, at the same pressure gradient.

| Starting p (Pa) | d | G₂(d) | G₂(d/2) | (a) p halved | (b) h halved | (c) heated |
|---|---|---|---|---|---|---|
| 20 | 0.190 | 1.82 | 2.05 | 1.13 | 0.281 | 0.893 |
| 100 | 0.950 | 1.54 | 1.61 | 1.05 | 0.261 | 0.830 |
| 200 | 1.90 | 1.58 | 1.54 | 0.972 | 0.243 | 0.771 |
| 1000 | 9.50 | 2.68 | 1.95 | 0.727 | 0.182 | 0.577 |

**(a) Pressure.** Going from 20 to 10 Pa raises the reduced flow by 0.228. The sign is as predicted, but the step is smaller than the limiting value 0.391. Going from 1000 to 500 Pa lowers it by 0.733, against 0.792 from the limiting law d/12.

The two middle rows show the turn. G₂ is lower at 100 Pa than at either 50 or 200 Pa, so the estimate has a minimum between these two outer pressures.

**(b) Gap height.** The flow falls in all four rows. Starting at 20 Pa it keeps 28.1 percent of its value, more than a quarter. Starting at 1000 Pa it keeps 18.2 percent, which lies between an eighth and a quarter.

The minimum moves as well. It belongs to a fixed d, and d contains the product hp, so halving the gap doubles the pressure of the minimum. The interval that contains it becomes 100 to 400 Pa.

**(c) Temperature.** The flow falls in all four rows. Starting at 20 Pa the rise of G₂ offsets part of the loss from the faster molecules, and the flow keeps 89.3 percent. At 1000 Pa both effects act together and it keeps 57.7 percent.

**(d) Half the gap, twice the pressure.** The ratio is 1/4 at every starting pressure. This follows from the scaling with d and needs no value of G.

**6. What this means for reading a leak**

Because G is continuous and grows without bound on both sides of its minimum, each value above the minimum occurs for at least two values of d. At a fixed gradient, gap height and temperature, one measured flow above the minimum is therefore compatible with at least two pressures. A small change of pressure separates two candidates on opposite slopes: if the flow rises when the pressure is lowered, the gap is working where G decreases with d. If the flow falls, it is working where G increases with d.